# Nephelauxetic ratios in octahedral complexes: the fourth-power rule and its limits: a numerical check

```python
# Nephelauxetic reduction in an octahedral ML6 model (atomic units inside).
# Antibonding orbitals psi_i = c_i d_i - l_i L_i, L_i = ligand p SALC; alpha^2 = Loewdin
# metal weight, lam^2 = 1-alpha^2, s = zeta/zeta0 radial scale of the 3d Slater function.
# Under test: the metal-only part of the fixed-configuration splittings
#   d3 2E-4A2 = at^4(9B+3C), d3 4T1-4T2 = at^2 ae^2 12B, d8 1E-3A2 = ae^4(8B+2C),
# so beta55 = s at^4, beta35 = s at^2 ae^2, beta33 = s ae^4; the ligand corrections;
# the d5 4A1/4E splitting; zeta(n); separation of s and alpha using <r^-3>.
# Orbital order: xy, yz, xz, theta=z2, eps=x2-y2.
import itertools
from fractions import Fraction as Fr
from math import factorial as fa, sqrt
import numpy as np
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import minimize, minimize_scalar
from scipy.linalg import sqrtm
from scipy.constants import physical_constants as pc
from pyscf import gto, ao2mo

CM = pc['hartree-inverse meter relationship'][0] / 100
EV = pc['Hartree energy in eV'][0]
x = np.linspace(np.log(1e-4), np.log(80.0), 24001)
h = x[1] - x[0]; r = np.exp(x); w = r * h

def norm(P): return P / sqrt(np.sum(w * P * P))
def sto(n, z): return norm(r**n * np.exp(-z * r))
def slater(P, k):
    inner = cumulative_trapezoid(P * P * r**(k + 1), dx=h, initial=0)
    return 2 * np.sum(w * P * P * inner / r**(k + 1))
def slater_exact(n, k):
    N = Fr(2**(2*n+1), fa(2*n)); m = 2*n - k - 1
    return 2*N*N*sum(Fr(fa(m), fa(j)*2**(m-j+1)) * Fr(fa(2*n+k+j), 4**(2*n+k+j+1)) for j in range(m+1))
def racah(P):
    F2, F4 = slater(P, 2), slater(P, 4)
    return F2/49 - 5*F4/441, 35*F4/441
def prims(l, ex, rr): return np.array([gto.gto_norm(l, a) * rr**(l+1) * np.exp(-a*rr*rr) for a in ex]).T
def fit(l, m):
    rr, sw, y = r[::20], np.sqrt(20*w[::20]), sto(l+1, 1.0)[::20]
    def solve(p):
        ex = np.exp(p[0] + p[1]*np.arange(m)); A = prims(l, ex, rr) * sw[:, None]
        c = np.linalg.lstsq(A, y*sw, rcond=None)[0]
        return ex, c, np.sum((A @ c - y*sw)**2)
    p = minimize(lambda p: np.log(solve(p)[2]), [np.log(0.03), np.log(2.1)], method='Nelder-Mead').x
    return solve(p)[:2]
fits = {2: fit(2, 8), 1: fit(1, 6)}
def gauss(l, z): return norm(prims(l, fits[l][0]*z*z, r) @ fits[l][1])
def basis(l, z): return [[l] + [[float(a*z*z), float(c)] for a, c in zip(*fits[l])]]
def integrals(zd, zp, R):
    at = [['H1', (0, 0, 0)]]
    if R:
        at += [['H2', tuple(sg*R*np.eye(3)[i])] for i in range(3) for sg in (1, -1)]
    mol = gto.M(atom=at, basis={'H1': basis(2, zd), 'H2': basis(1, zp)}, unit='Bohr', spin=1, verbose=0)
    return mol.intor('int1e_ovlp'), ao2mo.restore(1, mol.intor('int2e', aosym='s8'), mol.nao)
def trans(g, a, b, c, d): return np.einsum('pqrs,pi,qj,rk,sl->ijkl', g, a, b, c, d, optimize=True)

spaces = {}
def space(N):
    if N not in spaces:
        dets = [sum(1 << i for i in c) for c in itertools.combinations(range(10), N)]
        idx = {d: i for i, d in enumerate(dets)}; D = len(dets); E = np.zeros((5, 5, D, D))
        for j, d in enumerate(dets):
            for p, q, sp in itertools.product(range(5), range(5), range(2)):
                a, c = 2*q+sp, 2*p+sp
                if not (d >> a) & 1: continue
                d1 = d ^ (1 << a)
                if (d1 >> c) & 1: continue
                sg = bin(d1 & ((1 << a)-1)).count('1') + bin(d1 & ((1 << c)-1)).count('1')
                E[p, q, idx[d1 | (1 << c)], j] += (-1)**sg
        S2 = -0.5*sum(E[p, q] @ E[q, p] for p in range(5) for q in range(5)) + (3.5*N - N*N/4)*np.eye(D)
        occ = np.array([[((d >> 2*p) & 1) + ((d >> (2*p+1)) & 1) for p in range(5)] for d in dets])
        ms2 = np.array([sum(((d >> 2*p) & 1) - ((d >> (2*p+1)) & 1) for p in range(5)) for d in dets])
        spaces[N] = (E, S2, occ, ms2)
    return spaces[N]
def ham(g, N):
    E = space(N)[0]; D = E.shape[-1]; Ef = E.reshape(25, D, D)
    G = np.tensordot(g.reshape(25, 25), Ef, 1)
    return 0.5*sum(Ef[i] @ G[i] for i in range(25)) - 0.5*np.tensordot(np.einsum('pqqs->ps', g), E, 2)
def terms(H, N, s2, ne, single_t=False):
    _, S2, occ, ms2 = space(N)
    m = (ms2 == s2) & (occ[:, 3:].sum(1) == ne)
    if single_t: m &= (occ[:, :3] == 1).all(1)
    ev, V = np.linalg.eigh(S2[np.ix_(m, m)]); V = V[:, abs(ev - s2*(s2+2)/4) < 1e-6]
    return np.linalg.eigvalsh(V.T @ H[np.ix_(m, m)] @ V)
def level(e, degs):
    return [v for v in e if np.sum(abs(e - v) < 1e-8) in degs][0]
def split_ci(g):
    H3, H8 = ham(g, 3), ham(g, 8); q = terms(H3, 3, 3, 1)
    return np.array([level(terms(H3, 3, 1, 0), (2, 5)) - terms(H3, 3, 3, 0)[0], q[-1] - q[0],
                     level(terms(H8, 8, 0, 2), (2,)) - terms(H8, 8, 2, 2)[0]])
def split_formula(g):
    jk = lambda a, b: g[a, a, b, b] - g[a, b, b, a]
    return np.array([3*g[1, 2, 2, 1], 2*(jk(2, 3) - jk(2, 4)), 2*g[3, 4, 4, 3]])
def row(v, f): return ' '.join(f % u for u in v)

z0, zp, at2, ae2, Rn, Rf = 2.5, 2.0, 0.90, 0.75, 4.0, 14.0
lt2, le2 = 1 - at2, 1 - ae2
print('inputs: zeta0 %.2f, zeta_p %.2f 1/bohr; alpha_t^2 %.2f, alpha_e^2 %.2f' % (z0, zp, at2, ae2))
print('inputs: R near %.1f bohr, R far %.1f bohr' % (Rn, Rf))
Fx = {k: slater_exact(3, k) for k in (0, 2, 4)}
for k in Fx:
    for z in (1.0, 2.3, 3.1):
        assert abs(slater(sto(3, z), k) / (z*float(Fx[k])) - 1) < 1e-5
fiterr = max(abs(slater(gauss(2, z0), k) / (z0*float(Fx[k])) - 1) for k in Fx)
assert fiterr < 2e-3   # eight Gaussians represent the Slater function only approximately
print('3d STO F0,F2,F4 / zeta (hartree bohr):', Fx[0], Fx[2], Fx[4])
print('largest relative Gaussian-fit error of F^k: %.1e' % fiterr)

# free ion, pair average, radial expansion
perm = np.eye(5)[:, [0, 1, 3, 2, 4]]
g0 = trans(integrals(z0, zp, 0)[1], perm, perm, perm, perm)
P0 = gauss(2, z0); B0, C0 = racah(P0)
free = split_ci(g0)
assert np.allclose(free, [9*B0+3*C0, 12*B0, 8*B0+2*C0], rtol=2e-5)
assert abs(np.trace(ham(g0, 2))/45 - (slater(P0, 0) - 2/63*(slater(P0, 2)+slater(P0, 4)))) < 5e-6
kap = float(Fx[0] - Fr(2, 63)*(Fx[2] + Fx[4]))
Zs = 3*(z0 + kap); dn = 3*lt2 + 4*le2
zc = Zs/3 - (3 + dn - 1)*kap/2; s = zc/z0
def shell_energy(z, n):
    P = sto(3, z); dP = np.gradient(P, h)/r
    one = np.sum(w*(0.5*dP**2 + 3*P*P/r**2 - Zs*P*P/r))
    return n*one + n*(n-1)/2*(slater(P, 0) - 2/63*(slater(P, 2) + slater(P, 4)))
for n in (3, 3 + dn, 5):
    zopt = minimize_scalar(shell_energy, args=(n,), bounds=(1.5, 3.5), method='bounded', options={'xatol': 1e-8}).x
    assert abs(zopt - (Zs/3 - (n-1)*kap/2)) < 1e-4
Pc = gauss(2, zc); B, C = racah(Pc)
print('kappa %.4f hartree bohr; dzeta/dn %.4f 1/bohr; Z* %.3f' % (kap, -kap/2, Zs))
print('delta n %.2f electrons; zeta %.4f 1/bohr; s %.4f' % (dn, zc, s))
print('free ion B0 %.1f, C0 %.1f cm-1, C/B %.3f' % (B0*CM, C0*CM, C0/B0))
print('expanded B %.1f, C %.1f cm-1, C/B %.3f' % (B*CM, C*CM, C/B))
print('free splittings tt te ee (cm-1):', row(free*CM, '%.0f'))

# cluster orbitals
Sn, gn = integrals(zc, zp, Rn); Sf, gf = integrals(zc, zp, Rf)
D = np.zeros((23, 5)); D[:5] = perm
Lraw = np.zeros((23, 5)); Lraw[5:] = (perm.T @ Sn[:5, 5:]).T
def orbitals(S, a2):
    Cm, Cl, info = D.copy(), Lraw.copy(), []
    for i in range(5):
        L = Lraw[:, i]/sqrt(Lraw[:, i] @ S @ Lraw[:, i]); o = D[:, i] @ S @ L
        c, ml = np.linalg.inv(sqrtm(np.array([[1, o], [o, 1]])).real) @ [sqrt(a2[i]), -sqrt(1-a2[i])]
        Cm[:, i] = c*D[:, i]; Cl[:, i] = ml*L; info.append((o, c, -ml))
    assert np.allclose((Cm+Cl).T @ S @ (Cm+Cl), np.eye(5), atol=1e-9)
    return Cm, Cl, np.array(info)
a2 = [at2]*3 + [ae2]*2

# metal-only part at zero overlap
Cm, Cl, _ = orbitals(Sf, a2)
gm = trans(gf, Cm, Cm, Cm, Cm); metal = split_ci(gm)
rule = np.array([at2**2*(9*B+3*C), at2*ae2*12*B, ae2**2*(8*B+2*C)])
assert np.allclose(metal, rule, rtol=2e-5)
beta = metal/free
assert abs(beta[1]**2 - beta[0]*beta[2]) < 1e-6 and beta[0] > beta[1] > beta[2]
assert np.allclose(beta, s*np.array([at2**2, at2*ae2, ae2**2]), rtol=1e-5)
print('delocalisation factors at^4, at^2ae^2, ae^4:', row([at2**2, at2*ae2, ae2**2], '%.4f'))
print('rule beta55 beta35 beta33:', row(beta, '%.4f'))
print('rule splittings tt te ee (cm-1):', row(metal*CM, '%.0f'), '; (eV):', row(metal*EV, '%.3f'))
print('beta33/beta55 %.4f -> alpha_e^2/alpha_t^2 %.4f' % (beta[2]/beta[0], sqrt(beta[2]/beta[0])))
_, _, occ, ms2 = space(3); ne = occ[:, 3:].sum(1)
sv = np.linalg.svd(ham(gm, 3)[np.ix_((ms2 == 3) & (ne == 1), (ms2 == 3) & (ne == 2))], compute_uv=False)
assert np.allclose(sv, 6*B*at2**1.5*ae2**0.5, rtol=2e-5)
print('4T1-4T1 coupling %.0f cm-1 (6B = %.0f cm-1, factor %.4f)' % (sv[0]*CM, 6*B*CM, sv[0]/(6*B)))

# d5 quartets
for t2, e2 in ((0.8, 0.8), (at2, ae2)):
    c5 = orbitals(Sf, [t2]*3 + [e2]*2)[0]; H5 = ham(trans(gf, c5, c5, c5, c5), 5)
    q = terms(H5, 5, 3, 2, True) - terms(H5, 5, 5, 2)[0]
    Kb = (2*B+C)*t2*e2; off = 2*sqrt(3)*B*t2*e2
    eE = np.linalg.eigvalsh([[(9*B+3*C)*t2**2 + 2*Kb, off], [off, (8*B+2*C)*e2**2 + 3*Kb]])
    assert np.allclose(q, np.sort([5*Kb, *eE, *eE, (16*B+4*C)*e2**2 + 3*Kb]), rtol=2e-5)
    spread = q[2] - q[0]
    assert (spread < 1e-8) if t2 == e2 else (spread > 1e-5)
    print('d5 at2 %.2f ae2 %.2f: lowest quartets (cm-1) %s; 4A1 formula %.0f' % (t2, e2, row(q[:3]*CM, '%.0f'), 5*Kb*CM))

# ligand corrections, far ligands; tolerance set by neglected ligand-quadrupole terms ~R^-5
Pp = gauss(1, zp); f0, f2 = slater(Pp, 0), slater(Pp, 2)
r2, r4 = np.sum(w*Pc**2*r**2), np.sum(w*Pc**2*r**4)
def ligand_terms(R):
    q2, q4, g = r2/(7*R**3), r4/R**5, 1/(24*R) - 1/(6*sqrt(2)*R)
    ml = np.array([0, 2*(at2*le2*(q2 - 5*q4/63) + lt2*ae2*(q2 + 5*q4/84)), 4*ae2*le2*(q2 + 5*q4/84)])
    ll = np.array([3*lt2**2*3*f2/200, 2*lt2*le2*((f0 - f2/5)/12 + g), 2*le2**2*((f0 + 4*f2/25)/12 + g)])
    return ml, ll
Cf = Cm + Cl; far = split_ci(trans(gf, Cf, Cf, Cf, Cf)); ml, ll = ligand_terms(Rf); tol = 8e-6
assert np.all(abs(far - metal - ml - ll) < tol) and ll.min() > 5*tol and ml[1:].min() > 5*tol
print('ligand f0 %.0f, f2 %.0f cm-1; <r2> %.3f bohr^2, <r4> %.2f bohr^4' % (f0*CM, f2*CM, r2, r4))
print('far: exact minus metal-only tt te ee (cm-1):', row((far - metal)*CM, '%.1f'))
print('far: formula metal-ligand (cm-1):', row(ml*CM, '%.1f'), '; ligand-ligand:', row(ll*CM, '%.1f'))
ml4, ll4 = ligand_terms(Rn)
print('near, S ignored: metal-ligand (cm-1):', row(ml4*CM, '%.0f'), '; ligand-ligand:', row(ll4*CM, '%.0f'))

# near ligands with overlap
Cm, Cl, info = orbitals(Sn, a2); Cn = Cm + Cl
pop = 0
for i, (o, c, l) in enumerate(info):
    Sb = np.array([[1, o], [o, 1]]); psi = np.array([c, -l]); v = Sb @ psi
    b = np.array([-v[1], v[0]]); b /= sqrt(b @ Sb @ b); rt = sqrtm(Sb).real
    pop += 2*(rt @ b)[0]**2 + (1 if i < 3 else 0)*(rt @ psi)[0]**2
assert abs(pop - 3 - dn) < 1e-9
near = split_ci(trans(gn, Cn, Cn, Cn, Cn)); piece = np.zeros((5, 3))
for bits in itertools.product((0, 1), repeat=4):
    piece[sum(bits)] += split_formula(trans(gn, *[(Cm, Cl)[b] for b in bits]))
ct, ce = info[0, 1], info[3, 1]
assert np.allclose(piece.sum(0), near, atol=1e-9)
assert np.allclose(piece[0], [ct**4*(9*B+3*C), (ct*ce)**2*12*B, ce**4*(8*B+2*C)], rtol=2e-5)
assert ct**2 > at2 and ce**2 > ae2 and piece[1, 0] < 0 and piece[1, 2] < 0
assert abs(piece[2:, 0].sum()/near[0]) < abs(piece[2:, 2].sum()/near[2])
print('near t2g: S %.4f, c %.4f, l %.4f' % tuple(info[0]))
print('near eg:  S %.4f, c %.4f, l %.4f' % tuple(info[3]))
print('Loewdin d population %.2f electrons' % pop)
for j, nm in enumerate(('beta55', 'beta35', 'beta33')):
    print('near %s parts n=0..4: %s; exact %.4f' % (nm, row(piece[:, j]/free[j], '%+.4f'), near[j]/free[j]))
print('near exact splittings tt te ee (cm-1):', row(near*CM, '%.0f'), '; (eV):', row(near*EV, '%.3f'))
bn = near/free
print('near exact beta35^2/(beta33 beta55): %.4f' % (bn[1]**2/(bn[0]*bn[2])))

# separation with <r^-3>
rm3 = lambda P: np.sum(w*P*P/r**3)
assert abs(rm3(sto(3, z0))/(z0**3/15) - 1) < 1e-6
gam = at2*rm3(sto(3, zc))/rm3(sto(3, z0)); srec = (gam**2/beta[0])**0.2
assert abs(srec - s) < 1e-4 and abs(sqrt(beta[0]/srec) - at2) < 1e-4
print('<r^-3> free %.4f, expanded %.4f bohr^-3; gamma_t %.4f' % (rm3(sto(3, z0)), rm3(sto(3, zc)), gam))
print('recovered s %.4f, alpha_t^2 %.4f' % (srec, sqrt(beta[0]/srec)))
print('alpha_t^2 if s=1 were assumed: %.4f' % sqrt(beta[0]))
mix, ratio = 0.3, 0.5
Pt = norm(sto(3, z0) + mix*sto(3, ratio*z0)); Bt, Ct = racah(Pt); Bs, Cs = racah(sto(3, z0))
bt = (9*Bt + 3*Ct)/(9*Bs + 3*Cs); gt = rm3(Pt)/rm3(sto(3, z0)); st = (gt**2/bt)**0.2
assert abs((Ct/Bt)/(Cs/Bs) - 1) > 1e-3 and sqrt(bt/st) < 1
print('tail model: amplitude %.1f, exponent ratio %.1f, no ligand' % (mix, ratio))
print('tail model: B ratio %.4f, C ratio %.4f, C/B %.3f' % (Bt/Bs, Ct/Cs, Ct/Bt))
print('tail model: beta55 %.4f, gamma %.4f, apparent s %.4f, alpha^2 %.4f' % (bt, gt, st, sqrt(bt/st)))
print('checks complete')
```

It prints:

```
inputs: zeta0 2.50, zeta_p 2.00 1/bohr; alpha_t^2 0.90, alpha_e^2 0.75
inputs: R near 4.0 bohr, R far 14.0 bohr
3d STO F0,F2,F4 / zeta (hartree bohr): 793/3072 2093/15360 91/1024
largest relative Gaussian-fit error of F^k: 4.0e-06
kappa 0.2510 hartree bohr; dzeta/dn -0.1255 1/bohr; Z* 8.253
delta n 1.30 electrons; zeta 2.3369 1/bohr; s 0.9347
free ion B0 973.0, C0 3869.9 cm-1, C/B 3.977
expanded B 909.5, C 3617.3 cm-1, C/B 3.977
free splittings tt te ee (cm-1): 20367 11676 15524
delocalisation factors at^4, at^2ae^2, ae^4: 0.8100 0.6750 0.5625
rule beta55 beta35 beta33: 0.7571 0.6310 0.5258
rule splittings tt te ee (cm-1): 15420 7367 8162 ; (eV): 1.912 0.913 1.012
beta33/beta55 0.6944 -> alpha_e^2/alpha_t^2 0.8333
4T1-4T1 coupling 4035 cm-1 (6B = 5457 cm-1, factor 0.7394)
d5 at2 0.80 ae2 0.80: lowest quartets (cm-1) 17396 17396 17396; 4A1 formula 17396
d5 at2 0.90 ae2 0.75: lowest quartets (cm-1) 18183 18183 18348; 4A1 formula 18348
ligand f0 159463, f2 77161 cm-1; <r2> 2.564 bohr^2, <r4> 10.56 bohr^4
far: exact minus metal-only tt te ee (cm-1): 34.8 558.4 1663.0
far: formula metal-ligand (cm-1): 0.0 17.5 22.2 ; ligand-ligand: 34.7 540.4 1640.4
near, S ignored: metal-ligand (cm-1): 0 693 1043 ; ligand-ligand: 35 391 1267
near t2g: S 0.0942, c 0.9668, l 0.3622
near eg:  S 0.2059, c 0.9331, l 0.5998
Loewdin d population 4.30 electrons
near beta55 parts n=0..4: +0.8168 -0.0339 +0.0042 -0.0011 +0.0029; exact 0.7888
near beta35 parts n=0..4: +0.7608 -0.1580 +0.1087 -0.0367 +0.0649; exact 0.7397
near beta33 parts n=0..4: +0.7086 -0.2444 +0.1889 -0.1152 +0.1719; exact 0.7099
near exact splittings tt te ee (cm-1): 16066 8637 11021 ; (eV): 1.992 1.071 1.366
near exact beta35^2/(beta33 beta55): 0.9770
<r^-3> free 1.0417, expanded 0.8508 bohr^-3; gamma_t 0.7351
recovered s 0.9347, alpha_t^2 0.9000
alpha_t^2 if s=1 were assumed: 0.8701
tail model: amplitude 0.3, exponent ratio 0.5, no ligand
tail model: B ratio 0.8533, C ratio 0.8342, C/B 3.888
tail model: beta55 0.8424, gamma 0.7926, apparent s 0.9430, alpha^2 0.9452
checks complete
```
